# The Wilczek–Zee holonomy and two noncommuting loops in the tripod

## A plane carried round a circle

Three stable states $|1\rangle,|2\rangle,|3\rangle$ are coupled resonantly to one excited state $|e\rangle$. In the rotating-wave approximation and without decay, the Hamiltonian of this tripod is

$$H=\hbar\Omega\big(|e\rangle\langle B|+|B\rangle\langle e|\big),$$

with $|B\rangle$ a unit vector in the space of the three stable states. Take it real for now:

$$|B\rangle=\sin\theta\cos\phi\,|1\rangle+\sin\theta\sin\phi\,|2\rangle+\cos\theta\,|3\rangle .$$

Every combination of the stable states orthogonal to $|B\rangle$ has energy zero. These dark states form a plane, spanned by

$$|D_1\rangle=-\sin\phi|1\rangle+\cos\phi|2\rangle,$$
$$|D_2\rangle=\cos\theta\cos\phi|1\rangle+\cos\theta\sin\phi|2\rangle-\sin\theta|3\rangle .$$

Turn $\phi$ slowly from $0$ to $2\pi$ at fixed $\theta$. Suppose, as will be proved below, that the state $\psi=c_1D_1+c_2D_2$ stays in the moving plane and that its rate of change has no component in that plane. Differentiation gives

$$\partial_\phi D_1=-\sin\theta\,B-\cos\theta\,D_2,\qquad \partial_\phi D_2=\cos\theta\,D_1 .$$

Setting the $D_1$ and $D_2$ components of $\partial_\phi\psi$ to zero yields

$$\partial_\phi c_1=-\cos\theta\,c_2,\qquad \partial_\phi c_2=\cos\theta\,c_1 .$$

This is a rotation. After the full turn the Hamiltonian and both basis states are back where they began, but the amplitudes have turned through the angle $\alpha=2\pi\cos\theta$. A degenerate level can thus return with a matrix where a single level returns with a phase.

## Setting and result

Let $H(\lambda)$ depend smoothly on parameters $\lambda^\mu$ and act, for simplicity, on a finite-dimensional space. Let $E(\lambda)$ be an $n$-fold degenerate level, with $n$ constant and a gap to all other levels along the path. The path is $\lambda(s)$, $0\le s\le1$, with $s=t/T$, and a prime means $d/ds$.

Collect an orthonormal basis of the level as the columns of a matrix $F(s)$. Then $F^\dagger F=1$, the projector on the level is $P=FF^\dagger$, and $Q=1-P$. Define

$$A_s=iF^\dagger F'=A_\mu\frac{d\lambda^\mu}{ds},\qquad (A_\mu)_{ab}=i\langle a|\partial_\mu b\rangle .$$

Differentiating $F^\dagger F=1$ gives $F'^\dagger F=-F^\dagger F'$, so $A_s^\dagger=-iF'^\dagger F=A_s$: the connection is Hermitian.

For a closed path with $F(1)=F(0)$, the result is that an initial state $F(0)c(0)$ returns, as $T\to\infty$, as

$$e^{-\frac{iT}{\hbar}\int_0^1E\,ds}\,F(0)\,U\,c(0),\qquad U=\mathcal P\exp\Big(i\oint A_\mu d\lambda^\mu\Big),$$

where $\mathcal P$ places later factors to the left.

## First derivation: slow Schrödinger evolution

**An evolution that stays in the level.** The true evolution operator obeys $V'=-(iT/\hbar)HV$, $V(0)=1$. Compare it with $V_A$, generated by

$$H_A=H+\frac{i\hbar}{T}K,\qquad K=[P',P].$$

Since $K^\dagger=-K$, $H_A$ is Hermitian. Insert $\psi=e^{-(iT/\hbar)\int_0^sE}Fc$ into $\psi'=-(iT/\hbar)H_A\psi=-(iT/\hbar)H\psi+K\psi$. The energy terms cancel, leaving

$$F'c+Fc'=KFc .$$

To evaluate $KF$, differentiate $P^2=P$ to get $P'P+PP'=P'$. Multiplying by $P$ on both sides gives $2PP'P=PP'P$, hence $PP'P=0$. With $F=PF$,

$$KF=P'F-PP'PF=P'F=(F'F^\dagger+FF'^\dagger)F=F'-FF^\dagger F' .$$

Therefore

$$c'=-F^\dagger F'c=iA_sc. \tag{1}$$

Equivalently, $F^\dagger(Fc)'=0$. This is the rule used for the tripod plane.

**The true evolution approaches it.** Multiplying $P'P+PP'=P'$ by $Q$ on both sides gives $QP'Q=0$. Thus $P'=QP'P+PP'Q$ and $K=QP'P-PP'Q$. Let $R=Q(H-E)^{-1}Q$, the inverse being taken on the other levels, where the gap makes it finite. Set $X=RP'P+PP'R$. Since $(H-E)P=0$ and $(H-E)R=R(H-E)=Q$,

$$[H,X]=[H-E,X]=QP'P-PP'Q=K .$$

The difference between the evolutions is measured by $D=V_A^\dagger V$, for which

$$D'=V_A^\dagger\frac{iT}{\hbar}(H_A-H)V=-V_A^\dagger KV .$$

Next,

$$(V_A^\dagger XV)'=V_A^\dagger\Big[\frac{iT}{\hbar}(H_AX-XH)+X'\Big]V
=\frac{iT}{\hbar}V_A^\dagger KV+V_A^\dagger(X'-KX)V .$$

Solving for $V_A^\dagger KV$ and integrating $D'$,

$$D(1)-1=\frac{i\hbar}{T}\Big\{\big[V_A^\dagger XV\big]_0^1-\int_0^1V_A^\dagger(X'-KX)V\,ds\Big\}.$$

The operators $V$ and $V_A$ are unitary, and $X$, $X'$ and $K$ do not depend on $T$. So $\|V-V_A\|=\|D-1\|$ is at most a constant times $1/T$. Because $X$ contains $R$, the constant can grow as the gap closes; a level that $P'$ does not couple to the degenerate one drops out of $X$ and leaves the constant unchanged.

**Solving for the amplitudes.** Integrate (1) once, $c(s)=c(0)+i\int_0^sA(s_1)c(s_1)ds_1$, and substitute the equation into itself repeatedly. At $s=1$,

$$U=1+\sum_{k\ge1}i^k\int_{1>s_1>\dots>s_k>0}A(s_1)\cdots A(s_k)\,ds_1\cdots ds_k .$$

This series defines the path-ordered exponential. Its $k$th term is bounded by $(\int\|A\|ds)^k/k!$, so it converges. If the matrices $A(s)$ at different $s$ commute, the $k!$ orderings of the variables contribute equally, each term becomes $(i\int A\,ds)^k/k!$, and $U$ is an ordinary exponential. For $n=1$ this is the Berry phase factor.

**Change of frame.** Let $\tilde F=Fg$, with $g(s)$ unitary. Then

$$\tilde A_s=ig^\dagger F^\dagger(F'g+Fg')=g^\dagger A_sg+ig^\dagger g' .$$

The state is unchanged, $Fc=\tilde F\tilde c$, so $c=g\tilde c$. From $c(1)=Uc(0)$,

$$\tilde c(1)=g(1)^\dagger U\,g(0)\,\tilde c(0).$$

If $g$ is single-valued on the loop, $g(1)=g(0)$ and

$$\tilde U=g(0)^\dagger U\,g(0).$$

The matrix elements of $U$ depend on the basis chosen at the base point; the eigenvalues and the trace do not.

## Second derivation: a chain of projectors

Now forget the dynamics and keep only the projectors. Divide the loop at $s_k=k/N$, write $\delta=1/N$, and project a vector of the level successively onto the levels at $s_1,\dots,s_N$:

$$W_N=F_0^\dagger P_NP_{N-1}\cdots P_1F_0 .$$

Inserting $P_k=F_kF_k^\dagger$ gives

$$W_N=(F_0^\dagger F_N)\,M_N\cdots M_1,\qquad M_k=F_k^\dagger F_{k-1}.$$

Since $F_{k-1}=F_k-\delta F'_k+O(\delta^2)$,

$$M_k=1-\delta F_k^\dagger F'_k+O(\delta^2)=1+i\delta A(s_k)+O(\delta^2).$$

Let $u_k$ be the propagator of (1) from $s_{k-1}$ to $s_k$. It has the same expansion to first order, so $\|M_k-u_k\|=O(\delta^2)$. The products differ by

$$M_N\cdots M_1-u_N\cdots u_1=\sum_{j=1}^NM_N\cdots M_{j+1}(M_j-u_j)u_{j-1}\cdots u_1 ,$$

because neighbouring terms of the sum cancel. Each $u_k$ is unitary and $\|M_k\|\le1$, so the right side is at most $N\,O(N^{-2})$, which vanishes as $N\to\infty$. Hence

$$W=\lim_{N\to\infty}W_N=F(0)^\dagger F(1)\;\mathcal P\exp\Big(i\int_0^1A_s\,ds\Big). \tag{2}$$

For a frame that closes, the first factor is $1$ and $W=U$.

Gauge covariance needs no calculation with $A$ here. The projectors do not depend on the frame; only the outer factors do, and $F_0\to F_0g(0)$ turns $W$ into $g(0)^\dagger Wg(0)$. This holds even when the new frame fails to close, provided the factor $F(0)^\dagger F(1)$ is kept.

## Two loops that do not commute

Give the third amplitude of the tripod a phase $\chi$:

$$|B\rangle=\sin\theta\cos\phi|1\rangle+\sin\theta\sin\phi|2\rangle+\cos\theta\,e^{i\chi}|3\rangle .$$

On the span of $|e\rangle$ and $|B\rangle$, the states $(|e\rangle\pm|B\rangle)/\sqrt2$ have energies $\pm\hbar\Omega$. The dark level at zero is therefore isolated by $\hbar\Omega$. In its frame, $D_1$ is as before and the last term of $D_2$ becomes $-\sin\theta\,e^{i\chi}|3\rangle$. For $0<\theta<\pi$ the frame is smooth and has period $2\pi$ in $\phi$ and $\chi$.

The connection follows from the derivatives:

- $\partial_\theta D_1=0$ and $\partial_\theta D_2=-B$, which is orthogonal to the level, so $A_\theta=0$.
- $\langle D_2|\partial_\phi D_1\rangle=-\cos\theta$, $\langle D_1|\partial_\phi D_2\rangle=\cos\theta$, and the diagonal elements vanish. Hence
$$A_\phi=i\begin{pmatrix}0&\cos\theta\\-\cos\theta&0\end{pmatrix}=-\cos\theta\,\sigma_y .$$
- $\partial_\chi D_1=0$ and $\partial_\chi D_2=-i\sin\theta\,e^{i\chi}|3\rangle$. Thus $\langle D_2|\partial_\chi D_2\rangle=i\sin^2\theta$, while $D_1$ has no component on $|3\rangle$, so
$$A_\chi=-\sin^2\theta\begin{pmatrix}0&0\\0&1\end{pmatrix}.$$

If the couplings stay real, with $\chi=0$, the connection is everywhere proportional to $\sigma_y$, and the holonomies of all such loops in this region commute. Degeneracy alone is not enough for noncommuting holonomies.

Take two loops from the base point $(\theta_0,\phi=0,\chi=0)$, both at fixed $\theta_0$. Each has a constant connection, so an ordinary exponential suffices. Turning $\phi$ by $2\pi$ gives

$$U_1=e^{-i\alpha\sigma_y}=\begin{pmatrix}\cos\alpha&-\sin\alpha\\\sin\alpha&\cos\alpha\end{pmatrix},\qquad \alpha=2\pi\cos\theta_0,$$

which is the rotation found at the start. Turning $\chi$ by $2\pi$ gives

$$U_2=\begin{pmatrix}1&0\\0&e^{-i\beta}\end{pmatrix}=e^{-i\beta/2}\Big(\cos\frac\beta2+i\sin\frac\beta2\,\sigma_z\Big),\qquad\beta=2\pi\sin^2\theta_0 .$$

Only the $\sigma_y$ and $\sigma_z$ parts fail to commute. With $[\sigma_y,\sigma_z]=2i\sigma_x$,

$$[U_1,U_2]=e^{-i\beta/2}(-i\sin\alpha)\Big(i\sin\frac\beta2\Big)2i\sigma_x
=2i\,e^{-i\beta/2}\sin\alpha\sin\frac\beta2\,\sigma_x .$$

For $0<\theta_0<\pi$ this vanishes only at $\cos\theta_0=0$ or $\pm\frac12$. At $\pm\frac12$, for example, $U_1=-1$.

**Numbers.** Choose $\cos\theta_0=0.6$ and $\sin\theta_0=0.8$. Then $\alpha=2\pi(0.6)=3.770$ rad and $\beta=2\pi(0.64)=4.021$ rad, so $\cos\alpha=-0.8090$, $\sin\alpha=-0.5878$ and $e^{-i\beta}=-0.6374+0.7705i$. The two orders give

$$U_2U_1=\begin{pmatrix}-0.809&0.588\\0.375-0.453i&0.516-0.623i\end{pmatrix},$$
$$U_1U_2=\begin{pmatrix}-0.809&-0.375+0.453i\\-0.588&0.516-0.623i\end{pmatrix}.$$

The largest singular value of their difference is $2|\sin\alpha\sin(\beta/2)|=1.064$; for two unitary matrices it cannot exceed 2.

The order can be read from a population. Start in $(D_1+D_2)/\sqrt2$. At the base point $D_1$ is the bare state $|2\rangle$. If the $\phi$ loop comes first, the $D_1$ amplitude becomes $(\cos\alpha-\sin\alpha)/\sqrt2$, and the $\chi$ loop leaves it alone. If the $\chi$ loop comes first, it becomes $(\cos\alpha-e^{-i\beta}\sin\alpha)/\sqrt2$. Using $\sin2\alpha=2(-0.5878)(-0.8090)=0.951$, the final populations of $|2\rangle$ are

$$p_{\phi\text{ first}}=\frac{1-\sin2\alpha}2=0.0245,$$
$$p_{\chi\text{ first}}=\frac{1-\sin2\alpha\cos\beta}2=\frac{1+0.951\times0.6374}{2}=0.803 .$$

**When ordering matters within one loop.** Let all three parameters vary: $\theta=\theta_0+0.3\sin2\pi s$, $\phi=2\pi s$, $\chi=1.5(1-\cos2\pi s)$, with angles in radians. With $N=4000$ steps in each, and the chain's matrix replaced by the unitary factor of its polar decomposition (the raw chain loses norm and errs at order $1/N$, here by about $3\times10^{-3}$), the path-ordered exponential agrees with the projector chain to $1.4\times10^{-6}$ in norm. Exponentiating the integral of $A$ without ordering misses by $1.19$. On this loop the trace of $U$ is $0.094-0.071i$, both in the original frame and in a second one that closes. In the frame $Fg$ with $g(s)=\exp i\big[(0.7+0.5\cos2\pi s)\sigma_x+0.4\sin2\pi s\,\sigma_z+0.8s\,\sigma_y\big]$, which does not close, the exponential alone has trace $0.876-0.664i$; the factor $F(0)^\dagger F(1)$ restores the first value.

## What each derivation assumes

The first derivation assumes Schrödinger evolution, a gap, a degenerate level and a slow passage, and it delivers a statement about time evolution. Its requirements on $T$ pull in opposite directions. The passage must be slow compared with $\hbar$ divided by the gap, with a factor set by the path. But suppose a perturbation $\Delta H$ splits the level. If $V_0$ is the evolution without it, then $(V_0^\dagger V)'=-(iT/\hbar)V_0^\dagger\Delta H\,V$, so the evolution changes by at most $(T/\hbar)\int_0^1\|\Delta H\|ds$. Keeping this bound small guarantees that the splitting does not spoil the holonomy, and it limits $T$ from above.

The second derivation assumes only a smooth family of projectors of constant rank that returns to itself. It uses no energy, gap or time. It therefore also defines $W$ for a group of levels with different energies, but it does not show that a state driven by $H$ acquires that matrix. If the levels of the group are nondegenerate and stay separated, the $n=1$ result applies to each: in a slow passage every one returns to itself with its own dynamical and Berry phase, and the mixing contained in $W$ does not occur. Adding $\epsilon|D_1\rangle\langle D_1|$, with $0<\epsilon<\hbar\Omega$, to the tripod Hamiltonian leaves $P$, and hence $W=U_1$ on the $\phi$ loop, unchanged, yet as $T\to\infty$ the states $D_1$ and $D_2$ each return to themselves.

For the tripod both routes can be followed numerically. The projector chains, with $N=4000$ and the small loss of norm at finite $N$ removed, reproduce $U_1$ and $U_2$ to about $2\times10^{-7}$. The four-level Schrödinger equation, with the turning angle taken as $2\pi s-\sin2\pi s$ so that the parameters are at rest at both ends of each loop, deviates from them by at most $7.4\times10^{-4}$, $1.9\times10^{-4}$ and $4.7\times10^{-5}$ in norm for $\Omega T=400$, $800$ and $1600$ per loop. This fall, by a factor of four per doubling of $T$, is faster than the $1/T$ bound requires; the reason is not derived here. At $\Omega T=1600$ the populations of $|2\rangle$ are $0.0245$ and $0.8031$, in agreement with the holonomies.

## Values computed for the example and the checks

```
Units: hbar = Omega = 1; matrices in the dark frame (D1, D2)
cos(theta0) = 0.6000, sin(theta0) = 0.8000
theta0 = 53.1301 degrees
alpha = 3.7699 rad, beta = 4.0212 rad
levels of H at a generic point (hbar Omega): [-1.  0.  0.  1.]
connection, definition minus formula: 1.1e-11
projectors in each chain: 4000
U1 (phi loop), projector chain: [-0.8090+0.0000i, 0.5878+0.0000i; -0.5878+0.0000i, -0.8090+0.0000i]
U1 (phi loop), formula: [-0.8090+0.0000i, 0.5878+0.0000i; -0.5878+0.0000i, -0.8090+0.0000i]
U2 (chi loop), projector chain: [1.0000+0.0000i, 0.0000+0.0000i; 0.0000+0.0000i, -0.6374+0.7705i]
U2 (chi loop), formula: [1.0000+0.0000i, 0.0000+0.0000i; 0.0000+0.0000i, -0.6374+0.7705i]
chain minus formula, norm: U1 2.1e-07, U2 1.7e-07
U2 U1 (phi loop first): [-0.8090+0.0000i, 0.5878+0.0000i; 0.3747-0.4529i, 0.5157-0.6234i]
U1 U2 (chi loop first): [-0.8090+0.0000i, -0.3747+0.4529i; -0.5878+0.0000i, 0.5157-0.6234i]
commutator U1 U2 - U2 U1, formula: [0.0000+0.0000i, -0.9625+0.4529i; -0.9625+0.4529i, 0.0000+0.0000i]
commutator norm, projector chain: 1.0637
commutator norm, formula: 1.0637
commutator norm at cos(theta0) = 1/2: 8.6e-08
commutator norm, two real-coupling loops: 3.5e-16
Population of |2> from start (D1 + D2)/sqrt(2):
  phi loop first, formula: 0.0245
  chi loop first, formula: 0.8031
  Schroedinger, Omega T = 400 per loop: phi first 0.0247, chi first 0.8032
    largest deviation from U1, U2 (norm): 7.44e-04
  Schroedinger, Omega T = 800 per loop: phi first 0.0245, chi first 0.8031
    largest deviation from U1, U2 (norm): 1.86e-04
  Schroedinger, Omega T = 1600 per loop: phi first 0.0245, chi first 0.8031
    largest deviation from U1, U2 (norm): 4.65e-05
Mixed loop (theta, phi, chi all vary):
  U, projector chain: [-0.2842-0.4725i, 0.8070+0.2115i; -0.0146+0.8341i, 0.3781+0.4013i]
  U, path-ordered exponential: [-0.2842-0.4725i, 0.8070+0.2115i; -0.0146+0.8341i, 0.3781+0.4013i]
  exponential without ordering: [-0.7167+0.4202i, 0.4436-0.3362i; -0.4436+0.3362i, -0.5984+0.5763i]
  error with ordering (norm): 1.4e-06
  error without ordering (norm): 1.1900
  U in the new frame: [0.5014+0.5641i, 0.3884+0.5287i; 0.4040+0.5169i, -0.4075-0.6353i]
  new-frame U minus g0^dagger U g0 (norm): 1.5e-06
  trace, old frame: 0.0939-0.0712i
  trace, new frame: 0.0939-0.0712i
  trace, non-closing frame, uncorrected: 0.8761-0.6640i
  trace, non-closing frame, corrected: 0.0939-0.0712i
```
